**Fringe-averaged emissivity of a semitransparent wafer**

The program tests ε = (1−R)(1−t)/(1−Rt) for an isothermal slab with smooth, identical faces. R is the power reflectivity of one face, and t is the transmission of one internal pass. It asserts that emission from depth slices, followed through explicit reflections, agrees with each term of the series and with its sum, and that the formula for unequal faces holds. It also asserts agreement with Maxwell's equations averaged over one fringe, at normal and oblique incidence and with a different medium behind the slab. Further assertions cover the thin-slab expansion, the detector-band error bound, the pyrometer formula and a random-walk model of rough faces. For the silicon example the emissivity is 0.435, and a pyrometer that assumes an opaque wafer reads 795.5 K instead of 850 K. The output also shows that lamp leakage, surface roughness and single-wavelength interference can change the signal or the emissivity substantially.

## Numerical check

```python
# Result under test: fringe-averaged emissivity of an isothermal smooth slab,
#     emissivity = (1 - R) (1 - t) / (1 - R t).
# R: power reflectivity of one face; t = exp(-alpha d / cos(internal angle)):
# transmission of one internal pass; alpha: absorption coefficient;
# d: thickness; n: real refractive index; k: extinction index, k << n.
# Checks use depth-resolved emission, Maxwell's equations and a random walk.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import expn


def emissivity_formula(R, t):
    return (1 - R) * (1 - t) / (1 - R * t)


def emissivity_unequal(R_front, R_back, t):
    return ((1 - R_front) * (1 - t) * (1 + R_back * t)
            / (1 - R_front * R_back * t**2))


def slice_emission(R_front, R_back, x, source=None, orders=500):
    """Emission leaving the front, sorted by number of internal reflections.

    x is the optical thickness; source(s) is the relative Planck radiance at
    optical depth s below the front. Each slice emits toward both faces.
    """
    nodes, weights = np.polynomial.legendre.leggauss(40)
    s = 0.5 * x * (nodes + 1)
    w = 0.5 * x * weights
    if source is not None:
        w = w * source(s)
    at_front, at_back = np.exp(-s), np.exp(-(x - s))
    escaped = np.zeros(orders)
    for m in range(orders):
        escaped[m] = (1 - R_front) * np.sum(w * at_front)
        at_front, at_back = (at_back * R_back * np.exp(-x),
                             at_front * R_front * np.exp(-x))
    return escaped


def interface_reflectivity(n_from, n_to, cos_from):
    """Fresnel power reflectivities (s, p), total reflection included."""
    cos_to = np.sqrt(1 - (n_from / n_to)**2 * (1 - cos_from**2) + 0j)
    r_s = ((n_from * cos_from - n_to * cos_to)
           / (n_from * cos_from + n_to * cos_to))
    r_p = ((n_to * cos_from - n_from * cos_to)
           / (n_to * cos_from + n_from * cos_to))
    return abs(r_s)**2, abs(r_p)**2


def coherent_slab(wavenumber, n, alpha, d, cos_out=1.0, pol="s", n_exit=1.0):
    """Reflectance and transmittance from Maxwell's boundary conditions."""
    N = n - 1j * alpha / (4 * np.pi * wavenumber)
    sin2 = 1 - cos_out**2
    cos_N = np.sqrt(1 - sin2 / N**2)
    cos_exit = np.sqrt(1 - sin2 / n_exit**2)
    if pol == "s":
        y_in, y_slab, y_exit = cos_out, N * cos_N, n_exit * cos_exit
    else:
        y_in, y_slab, y_exit = 1 / cos_out, N / cos_N, n_exit / cos_exit
    delta = 2 * np.pi * wavenumber * N * d * cos_N
    E = np.cos(delta) + 1j * np.sin(delta) * y_exit / y_slab
    H = 1j * y_slab * np.sin(delta) + y_exit * np.cos(delta)
    reflectance = abs((y_in * E - H) / (y_in * E + H))**2
    transmittance = 4 * y_in * y_exit / abs(y_in * E + H)**2
    return reflectance, transmittance


def one_fringe(n, d, wavelength, cos_in=1.0, points=512):
    period = 1 / (2 * n * d * cos_in)
    return 1 / wavelength + period * np.arange(points) / points


def planck(T, wavelength):
    a = const.h * const.c / (wavelength * const.k * T)
    return 2 * const.h * const.c**2 / wavelength**5 / np.expm1(a)


def temperature_read(signal, assumed, wavelength):
    return brentq(lambda T: assumed * planck(T, wavelength) / signal - 1,
                  200, 4000, xtol=1e-9)


# Example inputs: rough typical values for a silicon wafer in a lamp furnace
d, n, alpha = 775e-6, 3.5, 1000.0
wavelength, T_wafer = 2.5e-6, 850.0
x = alpha * d
t = np.exp(-x)
R = interface_reflectivity(1.0, n, 1.0)[0]
eps = emissivity_formula(R, t)

# Depth-resolved emission against the series, its sum and unequal faces
for R_test in (0.05, R, 0.9):
    for x_test in (0.01, x, 5.0):
        t_test = np.exp(-x_test)
        orders = slice_emission(R_test, R_test, x_test)
        m = np.arange(len(orders))
        terms = (1 - R_test) * (1 - t_test) * (R_test * t_test)**m
        assert np.allclose(orders, terms, rtol=1e-9, atol=1e-13)
        assert abs(orders.sum() - emissivity_formula(R_test, t_test)) < 1e-10
        unequal = slice_emission(R_test, 0.6, x_test).sum()
        assert abs(unequal - emissivity_unequal(R_test, 0.6, t_test)) < 1e-10
series = slice_emission(R, R, x)

# Thin-slab expansion; the remainder is of third order in optical thickness
x_thin = 1e-3
for R_test in (0.0, 0.3, 0.6):
    expansion = x_thin - x_thin**2 * (1 + R_test) / (2 * (1 - R_test))
    thin = slice_emission(R_test, R_test, x_thin).sum()
    assert abs(thin - expansion) < 10 * x_thin**3

# Maxwell slab over one fringe: reflectance, transmittance and emissivity
wavenumbers = one_fringe(n, d, wavelength)
refl, trans = coherent_slab(wavenumbers, n, alpha, d)
eps_coherent = 1 - refl - trans
R_slab = R + R * (1 - R)**2 * t**2 / (1 - R**2 * t**2)
T_slab = (1 - R)**2 * t / (1 - R**2 * t**2)
assert abs(refl.mean() - R_slab) < 1e-7
assert abs(trans.mean() - T_slab) < 1e-7
assert abs(eps_coherent.mean() - eps) < 1e-7
phase = 4 * np.pi * n * d * wavenumbers
eps_phase = ((1 - R) * (1 - t) * (1 + R * t)
             / (1 + R**2 * t**2 - 2 * R * t * np.cos(phase)))
# Absorption shifts the interface phase by an amount of order k
k = alpha * wavelength / (4 * np.pi)
assert np.max(abs(eps_coherent - eps_phase)) < k

# Oblique view in both polarizations
oblique = {}
for degrees in (30, 60):
    cos_out = np.cos(np.radians(degrees))
    cos_in = np.sqrt(1 - (1 - cos_out**2) / n**2)
    R_pair = interface_reflectivity(1.0, n, cos_out)
    values = []
    for R_pol, pol in zip(R_pair, "sp"):
        grid = one_fringe(n, d, wavelength, cos_in)
        r_c, t_c = coherent_slab(grid, n, alpha, d, cos_out, pol)
        formula = emissivity_formula(R_pol, np.exp(-x / cos_in))
        assert abs((1 - r_c - t_c).mean() - formula) < 1e-7
        values.append(formula)
    oblique[degrees] = values

# Another transparent medium behind the wafer
n_behind = 1.5
R_behind = interface_reflectivity(n, n_behind, 1.0)[0]
eps_behind = emissivity_unequal(R, R_behind, t)
r_c, t_c = coherent_slab(wavenumbers, n, alpha, d, n_exit=n_behind)
assert abs((1 - r_c - t_c).mean() - eps_behind) < 1e-7

# Detector band: worst error as the band centre moves across the fringes
bandwidth = 10e-9
fringe_spacing = wavelength**2 / (2 * n * d)
fringes = bandwidth / fringe_spacing
per_fringe = 400
fine = 1 / wavelength + np.arange(12 * per_fringe) / (2 * n * d * per_fringe)
r_c, t_c = coherent_slab(fine, n, alpha, d)
window = int(round(fringes * per_fringe))
band_mean = np.convolve(1 - r_c - t_c, np.ones(window) / window, "valid")
band_error = np.max(abs(band_mean - eps))
band_bound = -2 * eps * np.log(1 - R * t) / (np.pi * fringes)
assert band_error < band_bound

# Diffuse reflectance from outside; escape from inside checks the n^2 factor
R_diffuse = quad(lambda mu: 2 * mu * np.mean(
    interface_reflectivity(1.0, n, mu)), 0, 1)[0]
mu_critical = np.sqrt(1 - 1 / n**2)
escape = quad(lambda mu: 2 * mu * (1 - np.mean(
    interface_reflectivity(n, 1.0, mu))), mu_critical, 1)[0]
assert abs(escape - (1 - R_diffuse) / n**2) < 1e-6

# Rough faces: directions are randomized at every encounter with a face
t_diffuse = 2 * expn(3, x)
R_inside = 1 - (1 - R_diffuse) / n**2
absorbed_formula = (1 - t_diffuse) / (1 - R_inside * t_diffuse)
eps_rough = (1 - R) * absorbed_formula
rng = np.random.default_rng(7)
photons = 400000
alive, absorbed = photons, 0
while alive > 0:
    mu = np.sqrt(1 - rng.random(alive))
    lost = int(np.sum(rng.exponential(size=alive) < x / mu))
    absorbed += lost
    survivors = alive - lost
    alive = int(np.sum(rng.random(survivors) > escape))
absorbed_walk = absorbed / photons
# Five standard deviations of the counting noise
noise = np.sqrt(absorbed_formula * (1 - absorbed_formula) / photons)
assert abs(absorbed_walk - absorbed_formula) < 5 * noise

# Pyrometer reading: closed form against numerical inversion of Planck's law
c2 = const.h * const.c / const.k


def reading_formula(true_eps, assumed):
    a = c2 / wavelength
    return a / np.log1p(assumed / true_eps * np.expm1(a / T_wafer))


signal = eps * planck(T_wafer, wavelength)
T_opaque = temperature_read(signal, 1 - R, wavelength)
assert abs(T_opaque - reading_formula(eps, 1 - R)) < 1e-5

# Temperature drop through the wafer, hotter at the back
heat_flux, conductivity = 1e5, 40.0
drop = heat_flux * d / conductivity
graded = slice_emission(R, R, x, lambda s: planck(
    T_wafer + drop * s / x, wavelength) / planck(T_wafer, wavelength)).sum()
T_graded = temperature_read(graded * planck(T_wafer, wavelength),
                            eps, wavelength)
assert T_wafer < T_graded < T_wafer + drop

# Lamp light passing through the wafer into the detector
T_lamp, lamp_fraction = 2500.0, 0.01
leak = lamp_fraction * T_slab * planck(T_lamp, wavelength)
T_leak = temperature_read(signal + leak, eps, wavelength)
R_with_k = abs((1 - n + 1j * k) / (1 + n - 1j * k))**2

print(f"thickness d = {d * 1e6:.0f} um; index n = {n:.1f}")
print(f"absorption coefficient alpha = {alpha / 100:.1f} cm^-1")
print(f"wavelength = {wavelength * 1e6:.2f} um; wafer T = {T_wafer:.0f} K")
print(f"photon energy = {const.h * const.c / wavelength / const.e:.3f} eV")
print(f"second radiation constant c2 = {c2 * 1e6:.1f} um K")
print(f"optical thickness alpha d = {x:.4f} (dimensionless)")
print(f"face reflectivity R = {R:.4f}; pass transmission t = {t:.4f}")
print(f"ratio of successive terms R t = {R * t:.4f}")
for m in range(4):
    print(f"after {m} reflections: term {series[m]:.5f}, "
          f"sum {series[:m + 1].sum():.5f}")
print(f"emissivity, formula = {eps:.5f}")
print(f"emissivity, depth slices = {series.sum():.5f}")
print(f"emissivity, Maxwell fringe mean = {eps_coherent.mean():.5f}")
print(f"slab reflectance = {R_slab:.5f}; transmittance = {T_slab:.5f}")
print(f"opaque-wafer emissivity 1-R = {1 - R:.5f}")
print(f"reading if taken as opaque = {T_opaque:.1f} K")
print(f"error of that reading = {T_opaque - T_wafer:.1f} K")
print("alpha (cm^-1), t, emissivity, reading if taken as opaque (K):")
for a_cm in (1, 5, 10, 20, 100):
    t_a = np.exp(-100 * a_cm * d)
    e_a = emissivity_formula(R, t_a)
    print(f"  {a_cm:4d}  {t_a:.4f}  {e_a:.4f}  "
          f"{reading_formula(e_a, 1 - R):.1f}")
print("Neglected effects:")
print(f"single-wavelength emissivity: {eps_coherent.min():.4f} "
      f"to {eps_coherent.max():.4f}")
print(f"fringe spacing = {fringe_spacing * 1e9:.3f} nm")
print(f"band = {bandwidth * 1e9:.0f} nm, holding {fringes:.2f} fringes")
print(f"worst band error = {band_error:.5f}; bound = {band_bound:.5f}")
print(f"extinction index k = {k:.2e}; change of R = {R_with_k - R:.1e}")
for degrees, (e_s, e_p) in oblique.items():
    print(f"view at {degrees} deg: emissivity s {e_s:.4f}, p {e_p:.4f}, "
          f"mean {(e_s + e_p) / 2:.4f}")
print(f"medium behind: n = {n_behind:.1f}, back R = {R_behind:.4f}, "
      f"emissivity = {eps_behind:.4f}")
print(f"heat flux = {heat_flux / 1e4:.0f} W/cm2; "
      f"conductivity = {conductivity:.0f} W/(m K)")
print(f"temperature drop = {drop:.2f} K; reading above front face = "
      f"{T_graded - T_wafer:.2f} K")
print(f"lamp T = {T_lamp:.0f} K; fraction of view = {lamp_fraction:.2f}")
print(f"lamp leak / wafer signal = {leak / signal:.3f}; "
      f"reading = {T_leak:.1f} K")
print(f"rough faces: diffuse R_e = {R_diffuse:.4f}, R_i = {R_inside:.4f}, "
      f"t_d = {t_diffuse:.4f}")
print(f"absorbed fraction: formula {absorbed_formula:.4f}, "
      f"random walk {absorbed_walk:.4f}")
print(f"emissivity with rough faces = {eps_rough:.4f}")
print("tests ok")
```

It prints:

```
thickness d = 775 um; index n = 3.5
absorption coefficient alpha = 10.0 cm^-1
wavelength = 2.50 um; wafer T = 850 K
photon energy = 0.496 eV
second radiation constant c2 = 14387.8 um K
optical thickness alpha d = 0.7750 (dimensionless)
face reflectivity R = 0.3086; pass transmission t = 0.4607
ratio of successive terms R t = 0.1422
after 0 reflections: term 0.37285, sum 0.37285
after 1 reflections: term 0.05302, sum 0.42586
after 2 reflections: term 0.00754, sum 0.43340
after 3 reflections: term 0.00107, sum 0.43447
emissivity, formula = 0.43465
emissivity, depth slices = 0.43465
emissivity, Maxwell fringe mean = 0.43465
slab reflectance = 0.34060; transmittance = 0.22475
opaque-wafer emissivity 1-R = 0.69136
reading if taken as opaque = 795.5 K
error of that reading = -54.5 K
alpha (cm^-1), t, emissivity, reading if taken as opaque (K):
     1  0.9254  0.0722  637.4
     5  0.6788  0.2810  750.3
    10  0.4607  0.4347  795.5
    20  0.2122  0.5828  829.1
   100  0.0004  0.6912  850.0
Neglected effects:
single-wavelength emissivity: 0.3264 to 0.5787
fringe spacing = 1.152 nm
band = 10 nm, holding 8.68 fringes
worst band error = 0.00412; bound = 0.00489
extinction index k = 1.99e-04; change of R = 1.4e-09
view at 30 deg: emissivity s 0.4159, p 0.4568, mean 0.4364
view at 60 deg: emissivity s 0.3280, p 0.5246, mean 0.4263
medium behind: n = 1.5, back R = 0.1600, emissivity = 0.4046
heat flux = 10 W/cm2; conductivity = 40 W/(m K)
temperature drop = 1.94 K; reading above front face = 0.88 K
lamp T = 2500 K; fraction of view = 0.01
lamp leak / wafer signal = 0.501; reading = 904.1 K
rough faces: diffuse R_e = 0.3242, R_i = 0.9448, t_d = 0.2989
absorbed fraction: formula 0.9770, random walk 0.9769
emissivity with rough faces = 0.6755
tests ok
```
